# Event averages and time averages of coverage in kinetic Monte Carlo

**The argument under review.** The author simulates one surface site that is filled at rate $a=1$ when empty and emptied at rate $d=9$ when full, in arbitrary units of inverse time. The method is rejection-free kinetic Monte Carlo: each step performs one event, and the clock advances by a random waiting time. The occupation $n$ (0 or 1) is recorded just before every event. After 200,000 events the mean of the record is 0.5000. The author reasons that the algorithm selects events with the correct probabilities, that each event therefore supplies a fair sample of the steady state, and that the coverage is 0.5.

The first premise is right, but the second does not follow from it. A rate balance already shows a conflict. In a steady state a site must be filled as often as it is emptied, so the coverage $\theta$, the fraction of time for which the site is occupied, must satisfy $a(1-\theta)=d\theta$. At $\theta=0.5$ the left side is 0.5 and the right side is 4.5. The simulation may be sound, but the number taken from it is not the coverage.

## What the record of one site contains

An empty site can only fill, and a full site can only empty. The record is therefore 0, 1, 0, 1, and so on, and its mean is one half for any positive $a$ and $d$. It carries no information about the rates.

The rates enter through the waiting times. The probability that an empty site is still empty after a time $t$ is $e^{-at}$, so the mean empty stay is

$$\int_0^\infty e^{-at}\,dt=\frac1a .$$

In the same way the mean occupied stay is $1/d$. Over many pairs of stays, the fraction of time spent occupied tends to

$$p=\frac{1/d}{1/a+1/d}=\frac{a}{a+d},$$

where the last step multiplies numerator and denominator by $ad$. For the author's rates $p=1/10=0.1$, which satisfies the rate balance: $1\times0.9=9\times0.1$. Weighting the simulated states by their waiting times gives 0.0996.

This small deviation is statistical. Let $E$ and $F$ be the total empty and occupied times in $M$ pairs, and $f=F/(E+F)$. To first order in the fluctuations,

$$\delta f=\frac{E\,\delta F-F\,\delta E}{(E+F)^2}.$$

An exponential waiting time has a variance equal to its mean squared, so $E$ has mean $M/a$ and variance $M/a^2$, and $F$ has mean $M/d$ and variance $M/d^2$. They are independent, hence

$$\operatorname{var}f\simeq\frac{2M^3/(a^2d^2)}{M^4(1/a+1/d)^4}
=\frac{2}{M}\left[\frac{ad}{(a+d)^2}\right]^2
=\frac2M\,[p(1-p)]^2 .$$

The standard error is $p(1-p)\sqrt{2/M}$ for large $M$. With $M=400$ this is 0.00636, and the spread found by sampling many such runs is 0.00639. The author's run has $M=100{,}000$, for which the formula gives 0.0004, the size of the deviation seen. A longer run shrinks this error, but it leaves the event average at 0.5.

## The distribution that events sample

The general case shows where the inference fails. Let $w_{ij}$ be the rate from state $i$ to a different state $j$, and $R_i=\sum_j w_{ij}$ the total rate of leaving $i$. Assume finitely many states, all reachable from one another, and constant rates. Let $\pi_i$ be the steady-state fraction of time spent in $i$. Flow into each state equals flow out:

$$\sum_i\pi_i w_{ij}=\pi_jR_j .$$

The algorithm goes from $i$ to $j$ with probability $w_{ij}/R_i$. Consider the distribution

$$\mu_i=\frac{\pi_iR_i}{\langle R\rangle},\qquad \langle R\rangle=\sum_i\pi_iR_i,$$

where angle brackets denote time averages. One event turns it into

$$\sum_i\mu_i\frac{w_{ij}}{R_i}=\frac{1}{\langle R\rangle}\sum_i\pi_iw_{ij}=\frac{\pi_jR_j}{\langle R\rangle}=\mu_j .$$

It is unchanged, and because all states are connected it is the only such distribution. The long-run frequencies in the record are therefore $\mu_i$, even when the states alternate strictly. The event average of the coverage is

$$\bar\theta_{\rm ev}=\sum_i\mu_i\theta_i=\frac{\langle\theta R\rangle}{\langle R\rangle}
=\langle\theta\rangle+\frac{\langle\theta R\rangle-\langle\theta\rangle\langle R\rangle}{\langle R\rangle}.$$

The last term is the covariance of $\theta$ and $R$ divided by $\langle R\rangle$. A state that is left quickly produces many events per unit of time spent in it, so it is over-represented. The two averages agree if coverage and total rate are uncorrelated. For one site that requires $a=d$, where the true coverage happens to be one half.

## Correct estimators, and one that looks correct

If the system holds state $i$ for a time $\Delta t_i$ before the next event, the coverage is estimated by

$$\hat\theta=\frac{\sum\theta_i\,\Delta t_i}{\sum\Delta t_i},$$

with sums over the steps of the run. If the rates are constant in time, the random $\Delta t_i$ may be replaced by its mean $1/R_i$, because in a long run

$$\frac{\sum_i\mu_i\theta_i/R_i}{\sum_i\mu_i/R_i}=\frac{\sum_i\pi_i\theta_i}{\sum_i\pi_i}=\langle\theta\rangle .$$

The waiting time must be attached to the state held during the wait. Code that draws the wait from the total rate of the old state, performs the event, advances the clock and then multiplies the new coverage by the elapsed time makes a different error. For one site the occupied state then receives the mean weight $1/a$ and the empty state $1/d$, and the result is

$$\frac{1/a}{1/a+1/d}=\frac{d}{a+d}=1-p .$$

For the author's rates this is 0.9, and the simulated record treated in this way gives 0.9004. Using the waiting times is thus not sufficient; their pairing with the states matters.

There is a version of the algorithm for which a plain average is right. Let trials occur at a constant total rate $\Lambda$, at least as large as every $R_i$, and let a trial leave state $i$ unchanged with probability $1-R_i/\Lambda$. A distribution $\nu$ that is stationary from trial to trial obeys

$$\sum_i\nu_i\frac{w_{ij}}{\Lambda}+\nu_j\left(1-\frac{R_j}{\Lambda}\right)=\nu_j .$$

Cancelling $\nu_j$ and multiplying by $\Lambda$ gives $\sum_i\nu_iw_{ij}=\nu_jR_j$, the balance equation for $\pi$. Hence $\nu=\pi$. Rejected trials must be counted, since they represent the time spent waiting. For the author's site with $\Lambda=9$, the average over 200,000 trials is 0.1005.

## Why a large lattice can hide the error

The author might reply that a lattice run gives nearly the right coverage by the same method. For independent sites under steady conditions this is true when many sites are occupied on average, and the size of the error can be found. With $n$ of $N$ sites occupied,

$$R=a(N-n)+dn=aN+(d-a)n .$$

Each site is occupied with probability $p$, so $n$ has mean $Np$ and variance $Np(1-p)$. Since $1-p=d/(a+d)$,

$$\langle R\rangle=N[a(1-p)+dp]=\frac{2Nad}{a+d}.$$

The covariance of $\theta=n/N$ with $R$ is $(d-a)/N$ times the variance of $n$, which is $(d-a)p(1-p)$. Therefore

$$\bar\theta_{\rm ev}-p=(d-a)\frac{ad}{(a+d)^2}\,\frac{a+d}{2Nad}
=\frac{d-a}{2N(a+d)}=\frac{1-2p}{2N}.$$

For $N=1$ this returns $\bar\theta_{\rm ev}=1/2$. For the author's rates it gives 0.14 with ten sites and 0.104 with one hundred. A ten-site simulation gives an event average of 0.1392 (statistical error about 0.0004), while weighting by waiting times gives 0.0996 and weighting by $1/R$ gives 0.0993. The relative fluctuations of $R$ shrink as the lattice grows, so all commonly visited states come to have nearly the same mean waiting time. The relative error of the coverage is $(1-2p)/(2Np)$, so at low coverage it is small only when the mean number of occupied sites, $Np$, is large.

Events that leave the coverage unchanged also enter the record. Let particles hop at rate $h$ across each of $B$ bonds whose two ends differ in occupation. A hop and its reverse have equal rates and connect states of equal probability, so $\pi$ is unaffected. The ends of a bond differ with probability $2p(1-p)$, and the mean total hop rate is $H=2hBp(1-p)$. At such a bond one particle is present, and the other $N-2$ sites hold $(N-2)p$ on average. The mean coverage at hop events is thus

$$\frac{1+(N-2)p}{N}=p+\frac{1-2p}{N},$$

twice the bias found for adsorption and desorption. If $A=2Nad/(a+d)$ is the mean total rate of the latter, weighting the two classes by their frequencies gives

$$\bar\theta_{\rm ev}=p+\frac{1-2p}{N}\,\frac{A/2+H}{A+H}.$$

This was tested on a ring of six sites with $a=1$, $d=9$ and $h=0$ or 5. The stationary distributions computed from the full 64-state rate matrix and jump matrix reproduce both averages to within $10^{-9}$.

## HCl on TiN under steady pressure

In atomic layer deposition the rates change between pulse and purge. To put numbers to this, take HCl, a by-product of growing TiN from a chloride and ammonia, which can adsorb again on the film. In the model whole molecules adsorb on independent sites at 623 K under 10 mTorr of HCl. A rough TiN lattice constant of 0.42 nm, with one site per half square cell, gives a site area of $0.42^2/2=0.0882$ nm$^2$. The sticking probability 0.1, binding energy 1.20 eV and desorption prefactor $10^{13}$ s$^{-1}$ are round model parameters.

The flux of molecules of mass $m$ at pressure $P$ is $P/\sqrt{2\pi mk_BT}=2.331\times10^{18}$ cm$^{-2}$ s$^{-1}$. With the site area written as $8.82\times10^{-16}$ cm$^2$,

$$a=0.1\times2.331\times10^{18}\times8.82\times10^{-16}\ {\rm s^{-1}}=206\ {\rm s^{-1}},$$

$$d=10^{13}\,e^{-1.20/0.053686}\ {\rm s^{-1}}=1961\ {\rm s^{-1}}.$$

The mean stays are 4.86 ms empty and 0.51 ms occupied, and $p=205.6/(205.6+1961.4)=0.0949$. The event average is 0.5 for one site, 0.120 for 16 sites and 0.0953 for 1024 sites. At steady pressure and this coverage the largest of these lattices would conceal the mistake.

## Pulse and purge: an error that survives on a large lattice

Now let HCl be present for $t_{\rm on}=0.1$ s and absent for $t_{\rm off}=0.9$ s. One square pulse per cycle is a simplification, since a by-product can be released in both the chloride and the ammonia step. On a large lattice the coverage follows

$$\frac{d\theta}{dt}=a(t)(1-\theta)-d\,\theta,$$

and events occur at the rate $r=a(t)(1-\theta)+d\theta$ per site. The averages over a cycle are

$$\bar\theta_{\rm time}=\frac{\int\theta\,dt}{t_{\rm on}+t_{\rm off}},\qquad
\bar\theta_{\rm ev}=\frac{\int\theta\,r\,dt}{\int r\,dt}.$$

Write $k=a+d$. Starting from an empty surface, $\theta=p(1-e^{-kt})$ in the pulse. Here $kt_{\rm on}\approx217$, so terms in $e^{-kt_{\rm on}}$ are negligible, and

$$I_1=\int_0^{t_{\rm on}}\theta\,dt=p\left(t_{\rm on}-\frac1k\right),\qquad
I_2=\int_0^{t_{\rm on}}\theta^2dt=p^2\left(t_{\rm on}-\frac{3}{2k}\right).$$

The second result comes from $(1-e^{-kt})^2=1-2e^{-kt}+e^{-2kt}$, whose integral is $t_{\rm on}-2/k+1/(2k)$. In the purge $\theta=pe^{-dt}$, which contributes $p/d$ to the time integral. Hence

$$\bar\theta_{\rm time}=\frac{p\,(t_{\rm on}-1/k+1/d)}{t_{\rm on}+t_{\rm off}}=0.0095 .$$

For the event average, the pulse contains $at_{\rm on}+(d-a)I_1=37.14$ events per site. The purge contains $\int d\,\theta\,dt=p=0.0949$, since each molecule left at the end of the pulse desorbs once. The purge adds $\int d\,\theta^2dt=p^2/2$ to the numerator, so

$$\bar\theta_{\rm ev}=\frac{aI_1+(d-a)I_2+p^2/2}{at_{\rm on}+(d-a)I_1+p}=0.0944 .$$

The event average is too large by a factor of 9.95. The purge fills nine tenths of the cycle but supplies about a quarter of a percent of the events. When the pulse and the purge are both long compared with $1/d$ (the pulse is then also long compared with $1/k$), the factor approaches $(t_{\rm on}+t_{\rm off})/t_{\rm on}$, here 10. With two well-separated pulses of 0.1 s each in the same 1 s cycle, $t_{\rm on}$ becomes the total pulse time, 0.2 s, and the factor is about 5. The limit holds for a large lattice and does not contain $N$. Enlarging the lattice removes the finite-size bias found earlier, but not this error. A simulation of three cycles on 1024 sites gives 0.0095 for the time average and 0.0946 for the event average.

Such a simulation needs care when the pressure changes. A waiting time that would cross the switching instant is cut there, the current coverage is credited up to that instant, and a new waiting time is drawn with the new rates. This is legitimate because an exponential wait has no memory. In an empty purge no event is possible, and the whole remaining interval must still be counted, with coverage zero.

A saturating dose is a second case. If $d=0$ and the surface starts empty, every event is an adsorption, and on a large lattice

$$\bar\theta_{\rm ev}=\frac{\int\theta\,d\theta}{\int d\theta}=\frac{\theta_{\rm end}}2,\qquad
\bar\theta_{\rm time}=1-\frac{1-e^{-at}}{at}.$$

The time average follows from $\theta=1-e^{-at}$. For $at\ll1$ both averages tend to $at/2$, because the events are then spread evenly in time. For $at\gg1$ the event average stays at one half while the time average approaches one: the saturated surface lasts but produces no events.

## How far the example can be trusted

Several hundred degrees Celsius is a realistic range for growing TiN from a chloride and ammonia, and millitorr by-product pressures are plausible, but the coverage 0.095 is a model result, not a measurement. The coverage is sensitive to the binding energy: 0.1 eV stronger binding gives 0.40, and 0.1 eV weaker gives 0.016. The prefactor is also an assumption: $10^{15}$ s$^{-1}$ gives $p=0.0010$, and the steady event average on 1024 sites, $p+(1-2p)/(2N)=0.0015$, is then almost half again too large. If HCl instead splits into H and Cl on neighbouring sites, with each fragment covering a fraction $x$, the occupations of neighbouring sites taken as uncorrelated, and the same two rate constants per ordered pair of sites, then $a(1-2x)^2=dx^2$. The occupied fraction becomes $2x=2s/(1+2s)$ with $s=\sqrt{a/d}$, which is 0.39. This lets both fragments compete for one kind of site; if H and Cl occupy separate sublattices, the balance is $a(1-x)^2=dx^2$ and each sublattice is covered to $x=s/(1+s)=0.24$. Gas arriving at 300 K at the same pressure has a larger flux and gives 0.13. Sites blocked by chloride or ammonia fragments are left out.

Interactions and diffusion also alter the comparison. A repulsion of 0.05 eV per occupied neighbour, taken to raise the desorption rate alone, was treated by enumerating all states of a $4\times4$ periodic lattice. The time average falls to 0.079 and the event average is 0.106, so the two still differ. Without repulsion, but with hops over a 0.90 eV barrier and the same prefactor, the hop rate is $5.2\times10^5$ s$^{-1}$. Hops then dominate the record, and the event average for the same 16 sites, which have 32 bonds, rises from 0.1202 to 0.1455, while the true coverage stays at 0.095.

A real chamber does not empty at once. Let the pressure decay as $e^{-t/\tau}$ after the pulse, with $\tau=0.05$ s. This is slow compared with $1/k$, so the coverage nearly follows the instantaneous balance. With $u=(a/d)e^{-t/\tau}$ and $dt=-\tau\,du/u$, the tail adds approximately

$$\int_0^\infty\frac{u}{1+u}\,dt=\tau\int_0^{a/d}\frac{du}{1+u}=\tau\ln\left(1+\frac ad\right)$$

to the time integral, about 0.005 s. Integrating the rate equation gives a time average of 0.0145, about 50% above the sharp-edged value. The event average falls to 0.079, because the tail adds events at coverages below $p$. The discrepancy shrinks to a factor of about 5.4 but remains.

## Changes requested

The value 0.5 should be withdrawn as a coverage and replaced by the time-weighted value, 0.1 for the stated rates. The manuscript should say which state each waiting time is attached to. For runs with pulses, it should also state the time window of the average, since a mean over the pulse and a mean over the full cycle are different quantities even when both are correctly weighted. The numerical output below lists the main values used in this comment.

## Table of computed values

```
model rates a, d: 1, 9 (inverse time units)
one site, exact time average: 0.1000
KMC events in each run: 200000
one site, KMC event average: 0.5000
one site, KMC time average: 0.0996
one site, wait given to new state: 0.9004
one site, average over trials with nulls: 0.1005
event average formula, N=1: 0.50000
event average formula, N=10: 0.14000
event average formula, N=100: 0.10400
event average formula, N=10000: 0.10004
ten sites, KMC event average: 0.1392
ten sites, KMC time average: 0.0996
ten sites, KMC average weighted by 1/R: 0.0993
standard error, 400 pairs, formula: 0.00636
standard error, 400 pairs, sampled: 0.00639
temperature: 623 K; kT: 0.05369 eV
HCl pressure: 10.0 mTorr
HCl molar mass: 36.46 g/mol
TiN lattice constant (rough): 0.42 nm
site area: 0.0882 nm2
sticking: 0.10; binding: 1.20 eV
desorption prefactor: 1.0e+13 1/s
HCl flux: 2.331e+18 1/(cm2 s)
adsorption rate: 205.6 1/s
desorption rate: 1961.4 1/s
mean empty stay: 4.864 ms
mean occupied stay: 0.510 ms
HCl time-average coverage: 0.0949
HCl event average, N=1: 0.5000
HCl event average, N=16: 0.1202
HCl event average, N=1024: 0.0953
pulse: 0.1 s; purge: 0.9 s
events per site in pulse: 37.14
events per site in purge: 0.0949
cycle time average, formula: 0.00949
cycle event average, formula: 0.09441
cycle event/time ratio: 9.95
cycle time average, KMC N=1024: 0.00948
cycle event average, KMC N=1024: 0.09464
pressure tail: 0.05 s
cycle time average with tail: 0.01447
cycle event average with tail: 0.07865
coverage, binding +0.1 eV: 0.4030
coverage, binding -0.1 eV: 0.0160
coverage, gas at 300 K: 0.1312
occupied fraction if HCl dissociates: 0.3930
hop barrier: 0.90 eV; hop rate: 5.241e+05 1/s
event average with hops, N=16: 0.1455
neighbour repulsion: 0.05 eV
time average with repulsion, N=16: 0.0787
event average with repulsion, N=16: 0.1058
```
